# Equivalent oxide thickness of an HfO2 film on SiO2

## Problem

A gate insulator consists of two flat layers between parallel electrodes. The lower layer is SiO2, of thickness \(t_s=0.5\) nm and relative permittivity \(\varepsilon_s=3.9\). The upper layer is HfO2, of thickness \(t_h=2\) nm and relative permittivity \(\varepsilon_h=20\).

The equivalent oxide thickness, written EOT, is the thickness of a single SiO2 layer that would have the same capacitance per area as the whole stack. Find the EOT. Then find the capacitance per area, and the field and voltage in each layer when 0.5 V is applied.

The layers are uniform, wide compared with their thickness, and separated by a sharp interface. Their response is linear and local: the polarization at a point is proportional to the field at that point. The electrodes are ideal metals of the same kind, and there is no free charge inside the insulator. The permittivities are given parameters of the model. Each is the static component along the film normal, so it contains the response of the electrons and of the ions.

## A tempting solution

The stack is 2.5 nm thick, and most of it is HfO2. It seems reasonable to give it an average permittivity in which each material counts according to its thickness:

\[
\bar\varepsilon=\frac{t_s\varepsilon_s+t_h\varepsilon_h}{t_s+t_h}
=\frac{0.5\times3.9+2\times20}{2.5}=16.78 .
\]

A uniform layer of thickness \(t\) and relative permittivity \(\varepsilon\) has capacitance per area \(\varepsilon_0\varepsilon/t\). Setting the capacitance of the averaged stack equal to that of an SiO2 layer gives

\[
\frac{\varepsilon_0\bar\varepsilon}{t_s+t_h}=\frac{\varepsilon_0\varepsilon_s}{\text{EOT}}
\quad\Rightarrow\quad
\text{EOT}=\frac{3.9\times2.5\ \text{nm}}{16.78}=0.58\ \text{nm}.
\]

This answer is wrong.

## Where it fails

The second step is sound: once a stack has been given the right effective permittivity, its capacitance follows in this way. The fault is in the average.

A limiting case exposes it. Let \(\varepsilon_h\) grow without bound. Then \(\bar\varepsilon\) also grows without bound, and the predicted EOT goes to zero. Yet the 0.5 nm of SiO2 is still there. A perfectly polarizable upper layer can at best act like a metal, which would bring the gate down to the top of the SiO2. The EOT should then approach 0.5 nm, not zero.

To see what the average assumes, suppose that both layers had the same field magnitude \(E\). The displacement magnitudes would be \(\varepsilon_0\varepsilon_sE\) and \(\varepsilon_0\varepsilon_hE\), and their mean over the thickness would be

\[
\frac{t_s\,\varepsilon_0\varepsilon_sE+t_h\,\varepsilon_0\varepsilon_hE}{t_s+t_h}
=\varepsilon_0\bar\varepsilon E .
\]

The thickness-weighted average is thus the ratio of mean displacement to field when the field is common to both layers. Here the field is normal to the interface. Equal fields would make the displacement jump from \(3.9\,\varepsilon_0E\) to \(20\,\varepsilon_0E\) there, and by Gauss's law such a jump needs free charge at the interface. The problem says there is none. The common quantity must be the displacement, and the fields must differ.

The average does have a proper use. Suppose that a uniform field were applied along the layers instead. The tangential field is continuous across an interface, so \(E\) would be the same in both, and the thickness-weighted average would be the correct effective permittivity, provided that the film normal is a principal dielectric axis of each layer and that the in-plane permittivities along the field are inserted. These equal the given normal components if the layers are isotropic. The direction of the field decides which average applies.

## Right solution

### The displacement is common to both layers

Let \(z\) point upward, with the lower electrode at \(z=0\) and at zero potential. The gate, on top, is at potential \(V>0\) and carries free charge \(Q>0\) per area. The field points down, from the gate to the lower electrode. Write its components as \(E_z=-E_s\) in SiO2 and \(E_z=-E_h\) in HfO2, where \(E_s\) and \(E_h\) are positive magnitudes. Likewise \(D_z=-D_s\) and \(D_z=-D_h\).

Apply Gauss's law to a flat box that encloses the lower surface of the gate. Its top face lies in the metal, where the static field vanishes. Its bottom face lies in HfO2, with outward normal along \(-z\), so the outward flux per area is \(-D_z=D_h\). This equals the enclosed free charge per area:

\[
D_h=Q .
\]

Now place the box around the HfO2/SiO2 interface. The outward flux per area is \(D_z\) in HfO2 minus \(D_z\) in SiO2, and the enclosed free charge is zero:

\[
(-D_h)-(-D_s)=0\quad\Rightarrow\quad D_s=D_h=Q .
\]

With \(D=\varepsilon_0\varepsilon E\) in each layer, the fields are

\[
E_s=\frac{Q}{\varepsilon_0\varepsilon_s},\qquad
E_h=\frac{Q}{\varepsilon_0\varepsilon_h},\qquad
\frac{E_s}{E_h}=\frac{\varepsilon_h}{\varepsilon_s}.
\]

The layer with the smaller permittivity has the larger field.

### The voltages add

The potential difference is minus the integral of \(E_z\) from the lower electrode to the gate. Each field is uniform within its layer, because there is no free charge there and the permittivity is constant. Therefore

\[
V=-\int_0^{t_s+t_h}E_z\,dz=E_st_s+E_ht_h
=\frac{Q}{\varepsilon_0}\left(\frac{t_s}{\varepsilon_s}+\frac{t_h}{\varepsilon_h}\right).
\]

Dividing by \(Q\) gives the inverse capacitance per area:

\[
\frac1C=\frac VQ=\frac{t_s}{\varepsilon_0\varepsilon_s}+\frac{t_h}{\varepsilon_0\varepsilon_h}.
\]

The two terms are the inverse capacitances of the separate layers. This is the rule for capacitors in series, obtained here from the common displacement.

### The equivalent thickness

By definition, an SiO2 layer of thickness EOT has the same capacitance, so \(1/C=\text{EOT}/(\varepsilon_0\varepsilon_s)\). Equating the two expressions and multiplying by \(\varepsilon_0\varepsilon_s\) gives

\[
\boxed{\ \text{EOT}=t_s+\frac{\varepsilon_s}{\varepsilon_h}\,t_h\ }
\]

The SiO2 counts with its full thickness. The HfO2 counts with its thickness reduced by the permittivity ratio, \(3.9/20=0.195\). Hence

\[
\text{EOT}=0.5\ \text{nm}+0.195\times2\ \text{nm}
=0.5\ \text{nm}+0.39\ \text{nm}=0.89\ \text{nm}.
\]

The thin SiO2 layer contributes more than the HfO2 film that is four times as thick. Since the formula is a sum over layers, exchanging their order does not change the EOT.

The formula passes the limit that the first attempt failed: for \(\varepsilon_h\to\infty\) the second term vanishes and \(\text{EOT}\to t_s\). For \(\varepsilon_h=\varepsilon_s\) it gives \(t_s+t_h\), as it must when both layers are electrically the same.

### The sign of the first error

The wrong value was too small, and this holds for any two different positive permittivities. The ratio of the right EOT to the wrong one is

\[
R=\frac{(t_s/\varepsilon_s+t_h/\varepsilon_h)(t_s\varepsilon_s+t_h\varepsilon_h)}{(t_s+t_h)^2}.
\]

Multiplying out the numerator gives

\[
t_s^2+t_h^2+t_st_h\left(\frac{\varepsilon_h}{\varepsilon_s}+\frac{\varepsilon_s}{\varepsilon_h}\right).
\]

Subtract \((t_s+t_h)^2=t_s^2+t_h^2+2t_st_h\) and put the remainder over a common denominator:

\[
R-1=\frac{t_st_h}{(t_s+t_h)^2}\,
\frac{(\varepsilon_h-\varepsilon_s)^2}{\varepsilon_s\varepsilon_h}\ \ge 0 .
\]

The two results agree only if the permittivities are equal or one layer is absent. Here the wrong value, 0.58 nm, lies about 35% below the right value.

## Capacitance, fields and voltages

The capacitance per area follows from the EOT:

\[
C=\frac{\varepsilon_0\varepsilon_s}{\text{EOT}}
=\frac{8.854\times10^{-12}\ \text{F/m}\times3.9}{0.89\times10^{-9}\ \text{m}}
=0.0388\ \text{F/m}^2 ,
\]

which is 3.88 µF/cm². At 0.5 V the gate charge is

\[
Q=CV=0.0388\times0.5\ \text{C/m}^2=0.0194\ \text{C/m}^2 .
\]

For the field in SiO2, insert \(Q=CV=\varepsilon_0\varepsilon_sV/\text{EOT}\) into \(E_s=Q/(\varepsilon_0\varepsilon_s)\). The permittivities cancel:

\[
E_s=\frac{V}{\text{EOT}}=\frac{0.5\ \text{V}}{0.89\ \text{nm}}=0.562\ \text{V/nm}.
\]

The field in HfO2 is smaller by the permittivity ratio:

\[
E_h=0.195\times0.562\ \text{V/nm}=0.110\ \text{V/nm}.
\]

The voltage drops are

\[
E_st_s=0.281\ \text{V},\qquad E_ht_h=0.219\ \text{V},
\]

and they add to 0.5 V. The SiO2 makes up one fifth of the physical thickness but takes 56% of the voltage. Dividing the voltage by the physical thickness would give 0.2 V/nm, which is the field in neither layer.

The correct effective permittivity of the stack, \(\varepsilon_{\text{eff}}\), is defined by \(C=\varepsilon_0\varepsilon_{\text{eff}}/(t_s+t_h)\). Comparison with \(C=\varepsilon_0\varepsilon_s/\text{EOT}\) gives

\[
\varepsilon_{\text{eff}}=\varepsilon_s\,\frac{t_s+t_h}{\text{EOT}}
=3.9\times\frac{2.5}{0.89}=10.96 .
\]

This replaces the value 16.78 of the first attempt. The last factor, \(2.5/0.89=2.81\), is also the gain in capacitance over pure SiO2 of the same physical thickness.

## What makes the field jump

The free charge at the interface is zero, yet the field changes there by a factor of about 5.1. The source of the change is bound charge.

The polarization magnitude in layer \(i\) is the displacement minus the vacuum part:

\[
P_i=D-\varepsilon_0E_i=Q-\frac{Q}{\varepsilon_i}=Q\left(1-\frac1{\varepsilon_i}\right).
\]

The polarization points down, like the field. The bound charge on a surface is the polarization component along the outward normal. At the top of the SiO2 the outward normal points up, so the charge is \(-P_s\). At the bottom of the HfO2 it points down, so the charge is \(+P_h\). Together they form the sheet

\[
\sigma_b=P_h-P_s=Q\left(\frac1{\varepsilon_s}-\frac1{\varepsilon_h}\right).
\]

For the present stack,

\[
\frac{\sigma_b}{Q}=\frac1{3.9}-\frac1{20}=0.206,\qquad
\sigma_b=0.0040\ \text{C/m}^2 .
\]

The sheet is positive, because the HfO2 is more strongly polarized than the SiO2. A positive sheet adds a downward field below itself and an upward field above itself. It therefore strengthens the field in SiO2 and weakens it in HfO2. The size agrees as well: \(\varepsilon_0(E_s-E_h)=Q/\varepsilon_s-Q/\varepsilon_h=\sigma_b\).

## What changes the EOT

Adding 0.1 nm of HfO2 raises the EOT by \(0.195\times0.1\) nm, or about 0.02 nm. Adding 0.1 nm of SiO2 raises it by the full 0.1 nm. Unintended growth of the lower oxide is thus about five times as costly as the same growth of the HfO2. With 0.5 nm of SiO2 in place, no finite positive permittivity of the upper layer can bring the EOT down to 0.5 nm.

The permittivity of a real HfO2 film depends on its structure, so it is useful to see how an error in \(\varepsilon_h\) carries over. With the thicknesses fixed,

\[
\varepsilon_h=16:\quad \text{EOT}=0.5+\frac{3.9}{16}\times2=0.99\ \text{nm},
\]

\[
\varepsilon_h=25:\quad \text{EOT}=0.5+\frac{3.9}{25}\times2=0.81\ \text{nm}.
\]

Lowering the permittivity by 20% from its original value raises the EOT by about 11%. The effect is diluted because \(\varepsilon_h\) enters only the HfO2 term. For small changes, differentiation gives

\[
\frac{d\,\text{EOT}}{\text{EOT}}
=-\frac{\varepsilon_st_h/\varepsilon_h}{\text{EOT}}\,\frac{d\varepsilon_h}{\varepsilon_h}
=-\frac{0.39}{0.89}\,\frac{d\varepsilon_h}{\varepsilon_h}
=-0.44\,\frac{d\varepsilon_h}{\varepsilon_h}.
\]

This matters when \(\varepsilon_h\) comes from a first-principles calculation. The component along the film normal is needed, with the ionic part included. An electronic permittivity alone leaves out the positive static contribution of the ions in a stable crystal, and so gives too large an EOT.

## A second case: fixed charge at the interface

Suppose now that a fixed free charge \(\sigma_f\) per area sits at the interface. The box around the gate still gives \(D_h=Q\). The box around the interface now gives

\[
(-D_h)-(-D_s)=\sigma_f\quad\Rightarrow\quad D_s=Q+\sigma_f .
\]

The voltage becomes

\[
V=\frac{Qt_h}{\varepsilon_0\varepsilon_h}+\frac{(Q+\sigma_f)t_s}{\varepsilon_0\varepsilon_s}
=\frac QC+V_0,\qquad V_0=\frac{\sigma_ft_s}{\varepsilon_0\varepsilon_s},
\]

where \(C\) is the capacitance found before. Solving for the charge gives \(Q=C(V-V_0)\). The straight line of charge against voltage is shifted, but its slope \(dQ/dV=C\) is unchanged.

Take \(10^{16}\) positive elementary charges per square metre, so that \(\sigma_f=1.602\times10^{-3}\) C/m². Then

\[
V_0=\frac{1.602\times10^{-3}\times0.5\times10^{-9}}{8.854\times10^{-12}\times3.9}\ \text{V}
=0.0232\ \text{V}.
\]

The gate charge now vanishes at 0.0232 V instead of at zero. If the EOT were taken from the plain ratio \(Q/V\) at 0.5 V, that ratio would be too small by the factor \(1-0.0232/0.5=0.954\), and the apparent EOT would be \(0.89/0.954=0.93\) nm. No layer has become thicker. The differential capacitance \(dQ/dV\) is free of this offset and still gives 0.89 nm.

The shift \(V_0\) refers to zero charge on the gate. Zero charge on the lower electrode is a different condition. That electrode carries \(-(Q+\sigma_f)\), so its charge vanishes at \(Q=-\sigma_f\), where \(V=-\sigma_ft_h/(\varepsilon_0\varepsilon_h)\). This voltage has the opposite sign, so a quoted shift has a meaning only together with its reference condition.

## Where the model stops

**Gradual interfaces.** If the materials mix, the permittivity varies with height. As long as the response is local and there is no free charge, \(D=Q\) still holds everywhere, and the field magnitude is \(Q/[\varepsilon_0\varepsilon(z)]\). Integrating it over the film of total thickness \(t\) and using the definition of the EOT gives

\[
\text{EOT}=\varepsilon_s\int_0^t\frac{dz}{\varepsilon(z)} .
\]

The inverse permittivity is what is averaged, so regions of low permittivity weigh most per unit thickness.

**Very thin layers.** A film of 0.5 nm is only a few atomic spacings thick. A sharp boundary and a bulk permittivity are then approximations, and even the second decimal of an EOT in nanometres depends on them. If the permittivity rises linearly from 3.9 to 20 over 0.2 nm centred on the interface, the integral above gives 0.85 nm. If the lower layer has a permittivity of 4.5, with 3.9 kept as the reference, the EOT is \(0.5\times3.9/4.5+0.39=0.82\) nm.

**Leakage.** The model has no current through the insulator. If the layers conduct, each with its own local conductivity, a steady state requires the same current density in both. The product of conductivity and field is then common to the layers, and free charge generally gathers at the interface until this holds. The fields and voltages found above apply only while that charge is negligible. In layers as thin as these, electrons can also tunnel through the barriers, and a local conductivity does not describe that current.

**Real electrodes.** A semiconductor electrode stores its charge over a finite depth, which costs additional voltage. If this is described by a differential capacitance \(C_e\) per area in series with the insulator, then \(1/C_{\text{total}}=1/C+1/C_e\). Multiplying by \(\varepsilon_0\varepsilon_s\) shows that the apparent thickness is

\[
\frac{\varepsilon_0\varepsilon_s}{C_{\text{total}}}=\text{EOT}+\frac{\varepsilon_0\varepsilon_s}{C_e}.
\]

For positive \(C_e\), the thickness read from a measured total capacitance therefore exceeds the EOT of the insulator, unless the electrode term is removed. A real metal is not exempt. In the simplest screening model \(C_e=\varepsilon_0/\ell\), and a screening length \(\ell\) of 0.05 nm adds \(3.9\times0.05\approx0.2\) nm per electrode. The actual value depends on the atomic structure of the metal/oxide contact.

The numerical output below includes a check that does not use the series formula. Poisson's equation was solved for the stack, and the thickness of a single SiO2 layer was varied until its capacitance matched. The matching thickness is 0.89 nm.

## Computed results

```
SiO2 thickness: 0.500 nm
HfO2 thickness: 2.000 nm
SiO2 relative permittivity: 3.9 (dimensionless)
HfO2 relative permittivity: 20.0 (dimensionless)
Vacuum permittivity: 8.854188e-12 F/m
Permittivity ratio SiO2/HfO2: 0.1950 (dimensionless)
HfO2 contribution to EOT: 0.3900 nm
EOT from formula: 0.890000 nm
EOT from numerical matching: 0.890000 nm
Capacitance per area: 0.038799 F/m^2
Capacitance per area, converted: 3.8799 uF/cm^2
Applied voltage: 0.500 V
Gate charge per area: 0.019400 C/m^2
Field magnitude in SiO2: 0.5618 V/nm
Field magnitude in HfO2: 0.1096 V/nm
Field ratio SiO2/HfO2: 5.1282 (dimensionless)
Voltage across SiO2: 0.2809 V
Voltage across HfO2: 0.2191 V
Bound interface charge / gate charge: 0.2064
Bound interface charge: 0.004004 C/m^2
Total physical thickness: 2.500 nm
Effective stack permittivity: 10.9551 (dimensionless)
Capacitance gain over equally thick SiO2: 2.8090
EOT for HfO2 permittivity 16: 0.9875 nm
EOT for HfO2 permittivity 25: 0.8120 nm
Thickness added in each variation: 0.100 nm
EOT rise from added SiO2: 0.1000 nm
EOT rise from added HfO2: 0.0195 nm
Fixed interface number density: 1.000e+16 1/m^2
Fixed interface charge: 1.602177e-03 C/m^2
Zero-gate-charge voltage shift: 0.02320 V
Differential capacitance with fixed charge: 0.038799 F/m^2
```
